# Number Fluctuations of Interface Dipoles in a Small Gate: verification in Python

```python
# RESULT UNDER TEST: a gate covers N identical, independent interface dipoles,
# N Poisson distributed with mean N_mean. Each dipole adds p/(eps*A) to the
# area-averaged potential step V. Then std(V) = V_mean/sqrt(N_mean):
# 0.4 V and 400 dipoles give 20 mV.
# Symbols: p normal dipole moment, eps permittivity, A gate area.
# Regime of the example: La-capped HfO2/SiO2 gate stack, rough typical values.
# Lengths are in nm, potentials in V, charges in units of e.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln
from scipy.stats import binom

rng = np.random.default_rng(12345)

# ---------------- inputs ----------------
N_mean = 400.0
V_mean = 0.4
gate_length = 20.0            # square gate
eps_r = 6.0                   # effective interface permittivity
stack_thickness = 3.0         # channel to metal gate
dipole_height = 1.0           # dipole layer above the channel
sites_per_side = 52           # possible dipole sites along one gate side
moment_spread = 0.3           # relative spread if moments are unequal
polarizability = 0.002        # polarizability volume, nm^3
temperature = 400.0           # K
tilt_stiffness = 5.0          # eV, tilt energy K*(1 - cos(angle))
barrier, mass_ratio, tunnel_thickness = 3.0, 0.5, 1.0   # eV, m/m_e, nm

area = gate_length**2
eps0 = const.epsilon_0 / const.e * 1e-9          # e/(V nm)
eps = eps0 * eps_r
moment = eps * area * V_mean / N_mean            # e nm
step_one = moment / (eps * area)
sigma_V = V_mean / np.sqrt(N_mean)

# ---- one dipole: integrate its potential over planes above and below ----
def plane_integral(z):
    def ring(r):
        return 2*np.pi*r * moment*z / (4*np.pi*eps*(r*r + z*z)**1.5)
    return quad(ring, 0, 10)[0] + quad(ring, 10, np.inf)[0]

for h in (0.5, 1.0, 3.0):
    jump = (plane_integral(h) - plane_integral(-h)) / area
    assert abs(jump/step_one - 1) < 1e-6

# ---- Poisson spread from the explicit distribution ----
def poisson_probabilities(mean, n):
    return np.exp(n*np.log(mean) - mean - gammaln(n + 1))

n = np.arange(0, 1500)
prob = poisson_probabilities(N_mean, n)
mean_sum = np.sum(prob * n * step_one)
sigma_sum = np.sqrt(np.sum(prob * (n*step_one - mean_sum)**2))
assert abs(np.sum(prob) - 1) < 1e-9
assert abs(np.sum(prob*n*(n - 1.0))/N_mean**2 - 1) < 1e-9
assert abs(mean_sum/V_mean - 1) < 1e-9
assert abs(sigma_sum/sigma_V - 1) < 1e-8
assert abs(sigma_V - 0.020) < 1e-12
n_sigma = np.sqrt(N_mean)
inside = np.sum(prob[np.abs(n - N_mean) <= n_sigma + 1e-9])

# ---- random positions on a wafer of 20 x 20 gates, and gates 4x larger ----
small_steps, large_steps = [], []
for wafer in range(30):
    total = int(400 * N_mean)
    col = (20*rng.random(total)).astype(int)
    row = (20*rng.random(total)).astype(int)
    count = np.bincount(20*row + col, minlength=400).reshape(20, 20)
    small_steps.append(count.ravel() * step_one)
    merged = count.reshape(10, 2, 10, 2).sum(axis=(1, 3))
    large_steps.append(merged.ravel() * moment / (eps * 4*area))
sigma_thrown = np.std(np.concatenate(small_steps))
sigma_thrown_large = np.std(np.concatenate(large_steps))
sigma_large = sigma_V / 2
assert abs(sigma_thrown/sigma_V - 1) < 0.04         # sampling error 0.65 %
assert abs(sigma_thrown_large/sigma_large - 1) < 0.07   # sampling error 1.3 %

# ---- unequal moments: draw every moment separately ----
sigma_unequal = sigma_V * np.sqrt(1 + moment_spread**2)
counts = rng.poisson(N_mean, 20000)
half_width = np.sqrt(3)*moment_spread
draws = rng.uniform(1 - half_width, 1 + half_width, counts.sum())
starts = np.concatenate(([0], np.cumsum(counts)[:-1]))
sampled = np.add.reduceat(draws, starts) * step_one
assert abs(np.std(sampled)/sigma_unequal - 1) < 0.02    # sampling error 0.5 %

# ---- dipoles arriving in pairs ----
sigma_pairs = sigma_V * np.sqrt(2)
prob_pairs = poisson_probabilities(N_mean/2, n)
pair_steps = 2*n*step_one
pair_mean = np.sum(prob_pairs*pair_steps)
pair_sigma = np.sqrt(np.sum(prob_pairs*(pair_steps - pair_mean)**2))
assert abs(pair_mean/V_mean - 1) < 1e-8
assert abs(pair_sigma/sigma_pairs - 1) < 1e-8

# ---- finite number of sites: binomial count ----
n_sites = sites_per_side**2
coverage = N_mean / n_sites
sigma_sites = sigma_V * np.sqrt(1 - coverage)
k = np.arange(n_sites + 1)
prob_sites = binom.pmf(k, n_sites, coverage)
site_mean = np.sum(prob_sites*k)
site_sigma = step_one*np.sqrt(np.sum(prob_sites*(k - site_mean)**2))
assert abs(site_sigma/sigma_sites - 1) < 1e-6

# ---- mutual depolarization: coupled dipoles on randomly filled sites ----
# The gate is repeated periodically, so all neighbours follow its count.
site_spacing = gate_length / sites_per_side
m = sites_per_side
offset = ((np.arange(m) + m//2) % m - m//2) * site_spacing
inverse_cube = np.zeros((m, m))
for ix in range(-3, 4):
    for iy in range(-3, 4):
        dx = offset[:, None] + ix*gate_length
        dy = offset[None, :] + iy*gate_length
        r2 = dx**2 + dy**2
        r2[r2 < 1e-12] = np.inf                  # a dipole has no self-field
        inverse_cube += r2**-1.5
lattice_sum = inverse_cube.sum()
x_depol = polarizability * coverage * lattice_sum
log_n, log_v, mean_moment = [], [], []
for sample in range(300):
    sx, sy = np.nonzero(rng.random((m, m)) < coverage)
    coupling = inverse_cube[(sx[:, None] - sx) % m, (sy[:, None] - sy) % m]
    matrix = np.eye(len(sx)) + polarizability*coupling
    moments = np.linalg.solve(matrix, np.ones(len(sx)))
    log_n.append(np.log(len(sx)))
    log_v.append(np.log(moments.sum()))
    mean_moment.append(moments.mean())
slope = np.polyfit(np.array(log_n) - np.log(N_mean), log_v, 1)[0]
assert abs(np.mean(mean_moment) - 1/(1 + x_depol)) < 0.004
assert abs(slope - 1/(1 + x_depol)) < 0.015      # sampling error about 0.003
sigma_depol = sigma_V / (1 + x_depol)

# ---- gate edges: weight of a dipole between two metallic planes ----
# The weight is the charge induced under the gate, relative to a wide gate.
# Both planes are unlimited, and the medium between them is uniform.
cell, box = 0.125, 60.0
cells = int(round(box/cell))
pos = (np.arange(cells) + 0.5)*cell - box/2
under = (np.abs(pos) < gate_length/2).astype(float)
kx = 2*np.pi*np.fft.fftfreq(cells, cell)
kk = np.sqrt(kx[:, None]**2 + kx[None, :]**2)
kk[0, 0] = 1e-6
t, z0 = stack_thickness, dipole_height
response = kk*t*np.cosh(kk*(t - z0))/np.sinh(kk*t)
weight_fourier = np.fft.ifft2(response*np.fft.fft2(np.outer(under, under))).real
quadrant = (pos > 0) & (pos < 20)
q = pos[quadrant]
weight_images = np.zeros((len(q), len(q)))
for image in range(-100, 101):
    Z2 = (z0 + 2*image*t)**2
    for u in (gate_length/2 - q[:, None], gate_length/2 + q[:, None]):
        for v in (gate_length/2 - q[None, :], gate_length/2 + q[None, :]):
            R2 = u*u + v*v + Z2
            weight_images += (t/(2*np.pi) * u*v*(R2 + Z2)
                              / (np.sqrt(R2)*(u*u + Z2)*(v*v + Z2)))
difference = weight_images - weight_fourier[np.ix_(quadrant, quadrant)]
assert np.max(np.abs(difference)) < 0.01         # finite cells at the edge
assert abs(weight_images[0, 0] - 1) < 0.002      # a central dipole counts fully
edge_factor = np.sqrt(4*np.sum(weight_images**2)*cell**2/area)
edge_fourier = np.sqrt(np.sum(weight_fourier**2)*cell**2/area)
assert abs(edge_factor - edge_fourier) < 0.004
sigma_edge = sigma_V * edge_factor

# ---- thermal tilting ----
kT = const.k*temperature/const.e
tilt_spread = kT/tilt_stiffness
def tilt_moment(power):                          # variable y = 1 - cos(angle)
    return quad(lambda y: y**power*np.exp(-y*tilt_stiffness/kT),
                0, 40*tilt_spread)[0]
norm = tilt_moment(0)
tilt_sd = np.sqrt(tilt_moment(2)/norm - (tilt_moment(1)/norm)**2)
assert abs(tilt_sd/tilt_spread - 1) < 1e-5
sigma_tilt = V_mean*tilt_spread/np.sqrt(N_mean)

# ---- one sigma as a rise of the whole barrier, and as a mean stack field ----
# With fixed end potentials the barrier only tilts, and tunnelling changes less.
def wkb_exponent(height):
    mass = mass_ratio*const.m_e
    return (2*tunnel_thickness*1e-9
            * np.sqrt(2*mass*height*const.e)/const.hbar)
leak_change = 1 - np.exp(wkb_exponent(barrier) - wkb_exponent(barrier + sigma_V))
field_shift = sigma_V/stack_thickness*10         # 1 V/nm = 10 MV/cm

# ---------------- output ----------------
print(f"Mean number of dipoles under the gate: {N_mean:.0f}")
print(f"Mean step: {V_mean:.3f} V")
print(f"Gate side: {gate_length:.1f} nm")
print(f"Gate area: {area:.0f} nm^2")
print(f"Dipole density: {N_mean/area*1e14:.2e} cm^-2")
print(f"Effective relative permittivity: {eps_r:.1f}")
print(f"Moment of one dipole: {moment:.4f} e nm")
print(f"Step from one dipole: {step_one*1e3:.3f} mV")
print(f"Standard deviation of the number: {n_sigma:.2f}")
print(f"Standard deviation of the step, formula: {sigma_V*1e3:.3f} mV")
print(f"Same, explicit Poisson sum: {sigma_sum*1e3:.3f} mV")
print(f"Same, dipoles thrown at random: {sigma_thrown*1e3:.2f} mV")
print(f"Relative standard deviation: {100*sigma_V/V_mean:.2f} %")
print(f"Probability within one standard deviation: {inside:.3f}")
print(f"Four times the area, formula: {sigma_large*1e3:.2f} mV")
print(f"Four times the area, thrown: {sigma_thrown_large*1e3:.2f} mV")
print("Neglected effects, each taken alone:")
print(f"Assumed relative spread of moments: {moment_spread:.2f}")
print(f"Step deviation, unequal moments: {sigma_unequal*1e3:.2f} mV")
print(f"Step deviation, dipoles in pairs: {sigma_pairs*1e3:.2f} mV")
print(f"Number of sites under the gate: {n_sites}")
print(f"Site coverage: {coverage:.4f}")
print(f"Step deviation, finite sites: {sigma_sites*1e3:.2f} mV")
print(f"Polarizability volume: {polarizability:.4f} nm^3")
print(f"Site spacing: {site_spacing:.4f} nm")
print(f"Truncated lattice sum of 1/r^3: {lattice_sum:.1f} nm^-3")
print(f"Depolarization parameter x: {x_depol:.4f}")
print(f"Slope dlnV/dlnN, formula: {1/(1 + x_depol):.4f}")
print(f"Slope dlnV/dlnN, coupled dipoles: {slope:.4f}")
print(f"Step deviation, depolarization: {sigma_depol*1e3:.2f} mV")
print(f"Channel-to-metal distance: {stack_thickness:.1f} nm")
print(f"Dipole height above channel: {dipole_height:.1f} nm")
print(f"Edge factor, image charges: {edge_factor:.4f}")
print(f"Edge factor, Fourier solution: {edge_fourier:.4f}")
print(f"Step deviation, gate edges: {sigma_edge*1e3:.2f} mV")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Thermal energy: {kT*1e3:.2f} meV")
print(f"Tilt stiffness: {tilt_stiffness:.1f} eV")
print(f"Spread of cos(tilt): {tilt_spread:.5f}")
print(f"Extra step deviation from tilting: {sigma_tilt*1e3:.3f} mV")
print(f"Tunnel barrier height: {barrier:.1f} eV")
print(f"Tunnel mass ratio: {mass_ratio:.2f}")
print(f"Tunnel barrier thickness: {tunnel_thickness:.1f} nm")
print(f"Leakage drop if the whole barrier rose by one deviation: {100*leak_change:.2f} %")
print(f"Field shift for one deviation, mean over the stack: {field_shift:.3f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
Mean number of dipoles under the gate: 400
Mean step: 0.400 V
Gate side: 20.0 nm
Gate area: 400 nm^2
Dipole density: 1.00e+14 cm^-2
Effective relative permittivity: 6.0
Moment of one dipole: 0.1326 e nm
Step from one dipole: 1.000 mV
Standard deviation of the number: 20.00
Standard deviation of the step, formula: 20.000 mV
Same, explicit Poisson sum: 20.000 mV
Same, dipoles thrown at random: 20.03 mV
Relative standard deviation: 5.00 %
Probability within one standard deviation: 0.695
Four times the area, formula: 10.00 mV
Four times the area, thrown: 10.11 mV
Neglected effects, each taken alone:
Assumed relative spread of moments: 0.30
Step deviation, unequal moments: 20.88 mV
Step deviation, dipoles in pairs: 28.28 mV
Number of sites under the gate: 2704
Site coverage: 0.1479
Step deviation, finite sites: 18.46 mV
Polarizability volume: 0.0020 nm^3
Site spacing: 0.3846 nm
Truncated lattice sum of 1/r^3: 158.2 nm^-3
Depolarization parameter x: 0.0468
Slope dlnV/dlnN, formula: 0.9553
Slope dlnV/dlnN, coupled dipoles: 0.9549
Step deviation, depolarization: 19.11 mV
Channel-to-metal distance: 3.0 nm
Dipole height above channel: 1.0 nm
Edge factor, image charges: 1.0082
Edge factor, Fourier solution: 1.0085
Step deviation, gate edges: 20.16 mV
Temperature of use: 400 K
Thermal energy: 34.47 meV
Tilt stiffness: 5.0 eV
Spread of cos(tilt): 0.00689
Extra step deviation from tilting: 0.138 mV
Tunnel barrier height: 3.0 eV
Tunnel mass ratio: 0.50
Tunnel barrier thickness: 1.0 nm
Leakage drop if the whole barrier rose by one deviation: 4.09 %
Field shift for one deviation, mean over the stack: 0.067 MV/cm
ALL CHECKS PASSED
```
